# Dresselhaus field as an l = 3 harmonic and Dyakonov-Perel spin relaxation

## Result

In a bulk zinc-blende crystal whose conduction-band minimum lies at \(\mathbf k=0\), as in GaAs, take near that minimum

\[
H=\frac{\hbar^2k^2}{2m}+\gamma\,\boldsymbol\sigma\cdot\boldsymbol\kappa,\qquad \kappa_x=k_x(k_y^2-k_z^2)\ \text{and cyclic}.
\]

Each component of \(\boldsymbol\kappa\) is a pure \(l=3\) harmonic. If spin-independent elastic collisions interrupt the precession often enough, every component of the spin at energy \(E\) decays at the rate

\[
\frac1{\tau_s}=\frac{256}{105}\,\frac{\gamma^2m^3}{\hbar^8}\,E^3\tau_3,\qquad
\frac1{\tau_3}=\frac12\int_{-1}^{1}W(\mu)\,[1-P_3(\mu)]\,d\mu .
\]

Here \(\mu\) is the cosine of the scattering angle and \(W(\mu)/4\pi\) is the scattering rate per unit solid angle. The cubic law holds at fixed \(\tau_3\); an energy-dependent \(\tau_3\) changes the total power. The mobility measures a different time, \(\tau_1\), defined with \(P_1=\mu\) in place of \(P_3\).

## 1. Simplest case: a field with two values

Let an electron see a precession frequency \(+\Omega\) or \(-\Omega\) about the \(z\) axis, and let collisions switch the sign at rate \(1/2\tau\). With \(s_\pm=S_x+iS_y\) in the two states,

\[
\dot s_\pm=\pm i\Omega s_\pm+\frac{s_\mp-s_\pm}{2\tau}.
\]

Form the mean \(S=(s_++s_-)/2\) and half-difference \(D=(s_+-s_-)/2\). The switching terms cancel in the mean and add in the difference:

\[
\dot S=i\Omega D,\qquad \dot D=i\Omega S-\frac{D}{\tau}.
\]

Inserting \(e^{-\Gamma t}\) gives \(-\Gamma S=i\Omega D\) and \((1/\tau-\Gamma)D=i\Omega S\). Eliminating \(D\) yields \(\Gamma(1/\tau-\Gamma)=\Omega^2\), so

\[
\Gamma=\frac{1\mp\sqrt{1-4\Omega^2\tau^2}}{2\tau}.
\]

For \(\Omega\tau\ll1\) the slow root is \(\Gamma\simeq\Omega^2\tau\). Between collisions the spin turns by a small angle of random sign, and frequent collisions keep these angles small. Shorter \(\tau\) therefore means slower relaxation. For \(\Omega\tau>1/2\) the roots are complex: the spin oscillates inside an envelope decaying at \(1/2\tau\), and \(\Omega^2\tau\) is no longer a decay rate.

The bulk problem replaces the two values by a field on a sphere. Two questions then arise: what angular pattern has this field, and how fast do collisions erase that pattern?

## 2. The angular pattern of the field

In spherical coordinates a homogeneous polynomial of degree 3 is \(f=k^3Y(\mathbf n)\), with \(\mathbf n=\mathbf k/k\). The radial part of the Laplacian contributes \(3\cdot4=12\), so

\[
\nabla_k^2f=k\,(12+\Delta_{\mathbf n})Y,
\]

where \(\Delta_{\mathbf n}\) is the angular Laplacian, with eigenvalues \(-l(l+1)\). If \(\nabla_k^2f=0\), then \(\Delta_{\mathbf n}Y=-12Y\), which means \(l=3\). For \(\kappa_x=k_xk_y^2-k_xk_z^2\),

\[
\nabla_k^2\kappa_x=0+2k_x-2k_x=0,
\]

and the other components follow by cyclic exchange.

Cubic degree alone would not suffice. The term \(k_xk_y^2\) has Laplacian \(2k_x\). Since \(\nabla_k^2(k^2k_x)=6k_x+4k_x=10k_x\), its decomposition is

\[
k_xk_y^2=\left(k_xk_y^2-\tfrac15k^2k_x\right)+\tfrac15k^2k_x,
\]

with an \(l=3\) part and an \(l=1\) part. The latter carries 0.467 of the mean square on the sphere. It cancels in the difference that forms \(\kappa_x\).

This absence of \(l=1\) is required by the tetrahedral group \(T_d\). An \(l=1\) coupling has the form \(\sum A_{ij}\sigma_ik_j\), where \(A_{ij}\) may depend on \(k^2\). The twofold rotations about the cube axes remove the off-diagonal elements, and the threefold rotations make the diagonal ones equal, leaving \(a\,\boldsymbol\sigma\cdot\mathbf k\). Now apply the mirror that exchanges \(x\) and \(y\). The polar vector becomes \((k_y,k_x,k_z)\), while the axial vector becomes \(-(\sigma_y,\sigma_x,\sigma_z)\). The product changes sign, so \(a=0\). Higher powers of \(k\) cannot restore \(l=1\), although they may add \(l=5\): the number of invariants is 0, 1 and 1 for \(l=1,3,5\).

## 3. Precession and collisions on the sphere

Define the precession vector by \(\gamma\,\boldsymbol\sigma\cdot\boldsymbol\kappa=(\hbar/2)\,\boldsymbol\sigma\cdot\boldsymbol\Omega\), so that \(\boldsymbol\Omega=2\gamma\boldsymbol\kappa/\hbar\). The spin part of the density matrix at \(\mathbf k\) is \(\rho=\tfrac12\mathbf S\cdot\boldsymbol\sigma\). With \([\sigma_i,\sigma_j]=2i\epsilon_{ijk}\sigma_k\),

\[
-\frac i\hbar[H,\rho]=-\frac i4\,\Omega_iS_j\,(2i\epsilon_{ijk}\sigma_k)=\tfrac12(\boldsymbol\Omega\times\mathbf S)\cdot\boldsymbol\sigma .
\]

Hence \(\mathbf S\) precesses as \(\boldsymbol\Omega\times\mathbf S\). Adding collisions,

\[
\frac{\partial\mathbf S_{\mathbf n}}{\partial t}=\boldsymbol\Omega_{\mathbf n}\times\mathbf S_{\mathbf n}+C[\mathbf S],\qquad
C[\mathbf S]=\int\frac{d\mathbf n'}{4\pi}\,W(\mathbf n\cdot\mathbf n')\,(\mathbf S_{\mathbf n'}-\mathbf S_{\mathbf n}).
\]

This assumes \(E\tau_1/\hbar\gg1\), so that a Boltzmann equation applies, and a spin splitting small compared with \(E\), so that both spin states scatter on the same energy sphere.

To find how \(C\) acts on a harmonic, expand \(W(\mu)=\sum_l(2l+1)w_lP_l(\mu)\). Orthogonality of the Legendre polynomials gives \(w_l=\tfrac12\int WP_l\,d\mu\). By the addition theorem, \((2l+1)P_l(\mathbf n\cdot\mathbf n')/4\pi\) is the projector onto harmonics of order \(l\). The scattering-in term therefore multiplies \(Y_l\) by \(w_l\), and the scattering-out term multiplies it by \(w_0\):

\[
CY_l=-(w_0-w_l)Y_l=-\frac{Y_l}{\tau_l},\qquad \frac1{\tau_l}=\frac12\int_{-1}^1W(\mu)\,[1-P_l(\mu)]\,d\mu .
\]

Two limits show what this contains. For \(l=0\) the rate vanishes, since collisions conserve total spin. For \(l=1\) the weight is \(1-\mu\), the relative loss of forward momentum, so \(\tau_1\) is the mobility time.

## 4. The slow decay

Write \(\mathbf S_{\mathbf n}=\bar{\mathbf S}+\delta\mathbf S_{\mathbf n}\), where the bar is the mean over directions and \(\langle\delta\mathbf S\rangle=0\). Averaging the kinetic equation, with \(\langle\boldsymbol\Omega\rangle=0\), gives

\[
\dot{\bar{\mathbf S}}=\langle\boldsymbol\Omega\times\delta\mathbf S\rangle .
\]

Subtracting this from the full equation,

\[
\delta\dot{\mathbf S}=\boldsymbol\Omega\times\bar{\mathbf S}+\big(\boldsymbol\Omega\times\delta\mathbf S-\langle\boldsymbol\Omega\times\delta\mathbf S\rangle\big)+C[\delta\mathbf S].
\]

The bracket is smaller than the first term by a factor of order \(\Omega\tau_3\). After a few collision times \(\delta\mathbf S\) follows the slow \(\bar{\mathbf S}\), and its time derivative is negligible as well. The remaining source \(\boldsymbol\Omega\times\bar{\mathbf S}\) is a linear combination of components of \(\boldsymbol\Omega\), hence pure \(l=3\). The collision operator acts on it as the number \(-1/\tau_3\), so

\[
\delta\mathbf S=\tau_3\,\boldsymbol\Omega\times\bar{\mathbf S}.
\]

This is where the third-harmonic time enters. Substituting back and using \(\mathbf a\times(\mathbf a\times\mathbf b)=\mathbf a(\mathbf a\cdot\mathbf b)-a^2\mathbf b\),

\[
\dot{\bar{\mathbf S}}=-\tau_3\left[\langle\Omega^2\rangle\bar{\mathbf S}-\langle\boldsymbol\Omega(\boldsymbol\Omega\cdot\bar{\mathbf S})\rangle\right].
\]

The subtraction says that the field component along the spin does not turn it.

The sphere averages follow from a Gaussian vector with unit variances. Its moment \(\langle x^{2a}y^{2b}z^{2c}\rangle_G=(2a-1)!!(2b-1)!!(2c-1)!!\) factors into a radial moment \((2N+1)!!\), with \(N=a+b+c\), and the wanted average over directions. For \(N=3\) the divisor is 105, so

\[
\langle n_x^2n_y^4\rangle=\langle n_x^2n_z^4\rangle=\frac3{105},\qquad \langle n_x^2n_y^2n_z^2\rangle=\frac1{105},
\]

\[
\frac{\langle\kappa_x^2\rangle}{k^6}=\frac{3+3-2}{105}=\frac4{105}.
\]

The product \(\kappa_x\kappa_y\) is odd in \(k_x\) and averages to zero. By cyclic symmetry \(\langle\Omega_i\Omega_j\rangle=\tfrac13\langle\Omega^2\rangle\delta_{ij}\), with

\[
\langle\Omega^2\rangle=3\cdot\frac{4\gamma^2}{\hbar^2}\cdot\frac{4k^6}{105}=\frac{16}{35}\frac{\gamma^2k^6}{\hbar^2}.
\]

Therefore

\[
\frac1{\tau_s}=\frac23\langle\Omega^2\rangle\tau_3=\frac{32}{105}\frac{\gamma^2k^6\tau_3}{\hbar^2}.
\]

With \(k^2=2mE/\hbar^2\), one has \(k^6=8m^3E^3/\hbar^6\), which gives the coefficient \(256/105\) stated above. The cube of the energy is the square of a cubic field. Compared with the two-valued field, the factor \(2/3\) appears because the axis now points in all directions.

## 5. From the mobility time to \(\tau_3\)

For isotropic scattering \(W\) is constant, \(\int P_l\,d\mu=0\) for \(l\ge1\), and all \(\tau_l\) with \(l\ge1\) coincide. For strictly small-angle scattering put \(u=1-\mu\). Since \(P_l'(1)=l(l+1)/2\), \(1-P_l\simeq l(l+1)u/2\), so \(\tau_1/\tau_3=12/2=6\). A finer angular pattern is erased by smaller deflections.

Screened charged impurities lie between these limits. In the Born approximation the matrix element is proportional to \(1/(q^2+q_s^2)\), with \(q^2=2k^2u\) and screening wave number \(q_s\). Thus

\[
W\propto\frac1{(u+b)^2},\qquad b=\frac{q_s^2}{2k^2}.
\]

Substituting \(\mu=1-u\) into \(P_3=(5\mu^3-3\mu)/2\) gives

\[
1-P_3=6u-\tfrac{15}2u^2+\tfrac52u^3 .
\]

The integrals needed are \(J_n=\int_0^2u^n(u+b)^{-2}du\). Dividing each numerator by powers of \(u+b\),

\[
\frac{u}{(u+b)^2}=\frac1{u+b}-\frac b{(u+b)^2},\qquad
\frac{u^2}{(u+b)^2}=1-\frac{2b}{u+b}+\frac{b^2}{(u+b)^2},
\]

\[
\frac{u^3}{(u+b)^2}=u-2b+\frac{3b^2}{u+b}-\frac{b^3}{(u+b)^2}.
\]

With \(L=\ln(1+2/b)\) and \(\int_0^2(u+b)^{-2}du=2/[b(2+b)]\),

\[
J_1=L-\frac2{2+b},\qquad J_2=2-2bL+\frac{2b}{2+b},
\]

\[
J_3=2-4b+3b^2L-\frac{2b^2}{2+b},\qquad
\frac{\tau_1}{\tau_3}=6-\frac{15J_2-5J_3}{2J_1}.
\]

For \(b\to0\), \(J_2\) and \(J_3\) tend to 2 and \(J_1\simeq\ln(2/b)-1\), so

\[
\frac{\tau_1}{\tau_3}\simeq6-\frac{10}{\ln(2/b)-1}.
\]

The approach to 6 is logarithmic: the exact ratio is 3.82 at \(b=10^{-2}\) (the asymptotic form gives 3.67 there) and still 5.45 at \(b=10^{-8}\). At \(b=100\) it is 1.007, close to the isotropic value.

The same kernel shows how the total energy power changes. At fixed screening, the density of final states contributes \(k\) and the squared matrix element \(k^{-4}\), so \(1/\tau_3\propto E^{-3/2}(6J_1-\tfrac{15}2J_2+\tfrac52J_3)\). For \(b\gg1\) the integral scales as \(b^{-2}\propto E^2\). Then \(\tau_3\propto E^{-1/2}\) and \(1/\tau_s\propto E^{5/2}\). For \(b\ll1\) the integral varies logarithmically and the power approaches \(9/2\).

## 6. Numbers for doped GaAs

The following values are rough and typical of n-type GaAs: \(m=0.067\,m_e\), \(\gamma=20\) eV Å\(^3\) \(=0.020\) eV nm\(^3\), relative permittivity 12.9, density \(10^{18}\) cm\(^{-3}\), mobility \(\mu_e=3000\) cm\(^2\)/Vs and temperature 77 K. The main estimate treats the electrons as degenerate and evaluates the rate at the Fermi energy:

\[
k_F=(3\pi^2\times10^{-3}\ \mathrm{nm^{-3}})^{1/3}=0.3094\ \mathrm{nm^{-1}},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=54.4\ \mathrm{meV}.
\]

The spin splitting is \(2\gamma|\boldsymbol\kappa|\). Along [110], \(|\boldsymbol\kappa|=k^3/2\), so it equals \(\gamma k_F^3=0.592\) meV, the largest value on the sphere and about 1% of \(E_F\). Along [100] and [111] it vanishes. The mean square gives \(\Omega_{\rm rms}=\sqrt{16/35}\,\gamma k_F^3/\hbar=0.608\) rad/ps.

The mobility gives \(\tau_1=m\mu_e/e=0.114\) ps. Thomas-Fermi screening, \(q_s^2=3ne^2/(2\varepsilon_0\varepsilon_rE_F)\), gives \(q_s=0.197\) nm\(^{-1}\) and \(b=0.202\). The ratio is then \(\tau_1/\tau_3=2.27\), far from the small-angle value 6, and \(\tau_3=0.0503\) ps. Thus

\[
\frac1{\tau_s}=\frac23(0.6083\ \mathrm{ps^{-1}})^2(0.0503\ \mathrm{ps})=0.0124\ \mathrm{ps^{-1}},\qquad \tau_s=81\ \mathrm{ps}=0.081\ \mathrm{ns}.
\]

Using \(\tau_1\) in place of \(\tau_3\) would give 35.5 ps.

The expansion parameter is \(\Omega_{\rm rms}\tau_3=0.031\). As a test of the perturbative step, the kinetic equation of section 3 was put on a grid of 12 polar by 24 azimuthal directions, with the same field and screened kernel, and diagonalized. The mean of its three slowest rates differs from the formula by \(8\times10^{-5}\) of the formula's value, and their relative spread is \(1.3\times10^{-6}\), as expected for equal decay of the three components. Doubling \(E\) with the kernel held fixed gives an energy power of 3.0008.

With \(\gamma\) raised so that \(\Omega_{\rm rms}\tau_3=0.5\), the slowest rate is still within 1% of the formula. At 3 it is only roughly a tenth of the formula's value (the further digits depend on the angular grid): the motional-narrowing law has failed, as it did for the two-valued field.

## 7. Finite temperature and neglected effects

At 77 K, \(k_BT/E_F=0.122\). Suppose electrons exchange energy faster than they lose spin. Each spin population then has its own chemical potential, and a small polarization is distributed as \(\sqrt E\,(-\partial f/\partial E)\). With \(\Gamma(E)\) the energy-resolved rate,

\[
\frac1{\tau_s}=\frac{\int\sqrt E\,(-\partial f/\partial E)\,\Gamma(E)\,dE}{\int\sqrt E\,(-\partial f/\partial E)\,dE}.
\]

The Born energy dependence at fixed screening gives \(\Gamma\propto E^p\) with \(p=3.69\) near \(E_F\), between the limits \(5/2\) and \(9/2\). The Sommerfeld expansion replaces an average of \(h(E)\) by \(h+\tfrac{\pi^2}6(k_BT)^2h''\) at the chemical potential \(\zeta\). The numerator has \(h=E^{p+1/2}\) and the denominator \(h=\sqrt E\), so their ratio gains the coefficient \((p+\tfrac12)(p-\tfrac12)+\tfrac14=p^2\). At fixed density \(\zeta\simeq E_F[1-\tfrac{\pi^2}{12}(k_BT/E_F)^2]\), which lowers \(\zeta^p\). Together,

\[
\frac{1/\tau_s}{\Gamma(E_F)}\simeq1+\frac{\pi^2}6\left(\frac{k_BT}{E_F}\right)^2\left(p^2-\frac p2\right)\simeq1.29 .
\]

With \(\tau_1(E_F)\) held at the 0.114 ps used above, although the mobility at 77 K strictly measures a thermal average of \(\tau_1(E)\), the numerical integral gives 1.307 and a lifetime of about 62 ps. Matching the thermal average of \(\tau_1(E)\) to the mobility instead lowers the factor to about 1.23 and gives about 65 ps. Thermal smearing is thus a sizeable correction even in this fairly degenerate gas.

Other effects can be sized for the same sample:

- With a gap \(E_g=1.52\) eV, the two-band dispersion \(E(1+E/E_g)=\hbar^2k^2/2m\) raises the transport mass by \(2E/E_g=6.9\%\). At fixed density, mobility, \(\gamma\) and \(\tau_1/\tau_3\), the rate rises by the same fraction, since \(\tau_1\propto m\). Holding \(\gamma\) fixed is not realistic, however: the same band mixing makes the splitting grow more slowly than \(k^3\). In a 14-band \(\mathbf k\cdot\mathbf p\) model of GaAs the splitting at \(k_F\) is about 9% below its cubic value, which lowers the rate by about 16% and outweighs the mass effect, while the angular pattern stays almost purely \(l=3\).
- Electron-electron collisions also erase the \(l=3\) pattern. The order-of-magnitude rate \((k_BT)^2/\hbar E_F\) is 6% of \(1/\tau_3\).
- Elliott-Yafet spin flips during collisions, estimated as \([E_F\Delta/E_g(E_g+\Delta)]^2/\tau_1\) with split-off energy \(\Delta=0.34\) eV and the numerical prefactor dropped, amount to 3% of the rate at \(E_F\).
- The Boltzmann parameter is \(E_F\tau_1/\hbar=9.45\). Quantum corrections to transport are not computed here and need not be negligible at the 10% level.

These lifetimes are estimates for the stated inputs, not a comparison with measurement. The coupling \(\gamma\) is uncertain and enters squared: with all else fixed, 10 and 30 eV Å\(^3\) give 322 and 36 ps at \(E_F\). The assumption about scattering is also imperfect. Thomas-Fermi screening overstates the screening near \(q=2k_F\); Lindhard screening changes \(\tau_1/\tau_3\) from 2.27 to 2.24 and the lifetime at \(E_F\) from 81 to 80 ps. Born scattering from singly charged donors alone gives a mobility of about 5000 cm\(^2\)/Vs (about 4700 with Lindhard screening), not the assumed 3000. Compensation, other scatterers or failure of the Born approximation could account for the difference; the calculation does not distinguish them. If the true scattering were isotropic at the same mobility, the lifetime at \(E_F\) would fall from 81 to 35.5 ps. Lowering the mobility lengthens the spin lifetime if density and angular shape are held fixed, \(\Omega_{\rm rms}\tau_3\ll1\), \(E_F\tau_1/\hbar\gg1\), and Elliott-Yafet relaxation remains small. Most of the values quoted here are in the numerical output.

## Computed results

```
kappa_x: share of l=1 3.8e-31, share of l=3 1.000000
kx ky^2: share of l=1 0.4667, share of l=3 0.5333
Td invariants for l=1,3,5: [0, 1, 1]
sphere mean of kappa_x^2/k^6: 0.038095
tau1/tau3, narrow exponential kernel of width 0.001: 5.985
tau1/tau3, screened Coulomb, b = 100: 1.007
tau1/tau3, screened Coulomb, b = 1: 1.490
tau1/tau3, screened Coulomb, b = 0.01: 3.824
tau1/tau3, screened Coulomb, b = 0.0001: 4.878
tau1/tau3, screened Coulomb, b = 1e-08: 5.448
input mass: 0.067 m_e; gamma: 20 eV A^3
input relative permittivity: 12.9
input gap: 1.52 eV; split-off energy: 0.34 eV
input density: 1e+18 cm^-3; temperature: 77 K
input mobility: 3000 cm^2/Vs
Fermi wave number: 0.3094 nm^-1
Fermi energy: 54.42 meV
largest spin splitting (along 110): 0.592 meV
rms precession rate: 0.6083 rad/ps
screening wave number: 0.1966 nm^-1; b = 0.2020
tau1: 0.1143 ps; tau1/tau3: 2.272; tau3: 0.0503 ps
Omega_rms * tau3: 0.0306
spin relaxation rate: 0.01241 ps^-1
spin lifetime: 80.6 ps = 0.0806 ns
lifetime if tau1 is wrongly used for tau3: 35.5 ps
kinetic operator, mean of three slow rates: 0.01241 ps^-1
kinetic rate / formula - 1: 8.1e-05
relative spread of the three slow rates: 1.3e-06
energy power at fixed scattering kernel: 3.0008
slowest rate / formula at Omega_rms*tau3 = 0.5: 1.0065
slowest rate / formula at Omega_rms*tau3 = 3.0: 0.1141
local energy power with Born tau3(E): 3.690
kT/E_F: 0.1219; chemical potential: 53.74 meV
thermally averaged rate / rate at E_F: 1.307
thermally averaged spin lifetime: 61.6 ps
E_F*tau1/hbar: 9.45
nonparabolic mass increase at E_F: 6.9 %
electron-electron rate estimate * tau3: 0.062
Elliott-Yafet estimate / Dyakonov-Perel rate: 0.0302
lifetime for gamma = 10 eV A^3: 322.4 ps
lifetime for gamma = 30 eV A^3: 35.8 ps
Born mobility, singly charged donors only: 5019 cm^2/Vs
density^(1/3) * donor Bohr radius: 1.019
```
